# How the TB09 exchange potential responds to its parameter c: a program that tests the result

```python
# TB09 exchange potential per spin (Hartree atomic units):
#   v_x(c) = c v_BR + (3c-2)/3 * K,  K = C sqrt(2t/rho),  C = (3/pi) sqrt(5/12),
#   t = 1/2 sum|grad psi|^2, D = 2t - |grad rho|^2/(4 rho), Q = (lap rho - 2 gamma D)/6.
# Result under test: at frozen rho, t, dv_x/dc = W = v_BR + K, and
#   dEg/dc = int W (|psi_c|^2 - |psi_v|^2).
# W is negative in dense one-orbital regions and positive in interstitial ones; the gap of a
# one-band cubic model crystal rises with c (frozen and self-consistent), while a wire crystal
# whose conduction edge lies in the denser region has dEg/dc < 0.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import spherical_jn
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
C = 3/pi*np.sqrt(5/12)
GAMMA = 0.8

def br_x(z):
    z = np.asarray(z, float)
    lo = np.zeros_like(z); hi = np.full_like(z, 100.0)
    for _ in range(52):
        mid = 0.5*(lo + hi)
        up = (mid - 2)*np.exp(2*mid/3) > z*mid
        hi = np.where(up, mid, hi); lo = np.where(up, lo, mid)
    return 0.5*(lo + hi)

def F(x):
    return np.exp(x/3)*(-np.expm1(-x) - 0.5*x*np.exp(-x))/x

def parts(rho, lap_r, grad2_r, twot_r):
    # arguments: rho, lap rho/rho, |grad rho|^2/rho^2, 2t/rho; returns v_BR and K
    q_r = (lap_r - 2*GAMMA*(twot_r - grad2_r/4))/6
    x = br_x(q_r/((2/3)*pi**(2/3)*rho**(2/3)))
    return -(8*pi*rho)**(1/3)*F(x), C*np.sqrt(twot_r)

# BR model hole: value, curvature and potential by quadrature
mu, wmu = np.polynomial.legendre.leggauss(40)
for z in (-3.0, -0.5, 0.7, 20.0):
    rho = 0.07
    Q = z*(2/3)*pi**(2/3)*rho**(5/3)
    x = float(br_x(z)); al = (8*pi*rho*np.exp(x))**(1/3); b = x/al
    avg = lambda s: 0.5*np.sum(wmu*al**3/(8*pi)*np.exp(-al*np.sqrt(s*s + b*b - 2*s*b*mu)))
    cur = lambda s: (avg(s) - avg(0.0))/s**2
    assert abs(avg(0.0) - rho) < 1e-12
    assert abs((4*cur(0.01*b) - cur(0.02*b))/3 - Q) < 1e-5*al**2*rho
    pot = -(quad(lambda r: 0.5*al**3*np.exp(-al*r)*r*r/b, 0, b)[0]
            + quad(lambda r: 0.5*al**3*np.exp(-al*r)*r, b, np.inf)[0])
    assert abs(pot + (8*pi*rho)**(1/3)*F(x)) < 1e-8
xs = np.linspace(1e-3, 40, 20001)
assert np.all(np.diff(F(xs)) > 0) and F(xs).min() > 0.5
thr = ((4/(3*pi))**(1/3)*0.5/(3/(2*pi)))**2
print(f"C = {C:.5f}; W<0 guaranteed for t/t_unif < {thr:.4f}")

# uniform gas, k_F = 1
rho = 1/(6*pi**2)
u = np.linspace(1e-6, 300, 200001)
slater = -36*pi*rho*(simpson(spherical_jn(1, u)**2/u, x=u) + 1/(4*300.0**2))
vb, kk = parts(np.array(rho), 0.0, 0.0, 0.6)
lda = float(libxc.eval_xc('LDA,', np.array([2*rho]), spin=0)[1][0][0])
assert abs(slater + kk) < 1e-5 and abs(vb/slater - 1) < 1e-3
for c in (1.0, 1.7):
    assert abs((c*vb + (3*c - 2)/3*kk)/lda - 1) < 3e-3
print(f"uniform gas kF=1/bohr: Slater {slater:.5f}, v_BR {float(vb):.5f}, LDA {lda:.5f} Ha")
print(f"uniform gas kF=1/bohr: W = {float(vb + kk):.5f} Ha")

# hydrogen atom
def w_h(r):
    vb, kk = parts(np.array(np.exp(-2*r)/pi), 4 - 4/r, 4.0, 1.0)
    return float(vb), float(vb + kk)
for r in (0.1, 0.7, 1.0, 2.5, 6.0):
    hart = quad(lambda s: 4*s*s*np.exp(-2*s)/r, 0, r)[0] + quad(lambda s: 4*s*np.exp(-2*s), r, 40)[0]
    assert abs(w_h(r)[0] + hart) < 1e-8
r0 = brentq(lambda r: w_h(r)[1], 0.3, 4)
print(f"H atom: W(0.01)={w_h(0.01)[1]:.4f}, W(6)={w_h(6.0)[1]:.4f} Ha, zero at r={r0:.4f} bohr")

# one-dimensional Bloch tools (k in units of 2 pi/L)
def four(v):
    return np.fft.fft(v).real/len(v)
def h1d(vG, L, M, k):
    m = np.arange(-M, M + 1); q = 2*pi*(m + k)/L
    return np.diag(q*q/2) + vG[(m[:, None] - m[None, :]) % len(vG)], q
def bloch(vG, L, M, k, nb, x):
    H, q = h1d(vG, L, M, k)
    e, c = eigh(H, subset_by_index=[0, nb - 1])
    ph = np.exp(1j*np.outer(q, x))/np.sqrt(L)
    return e, c.T @ ph, (c.T*(1j*q)) @ ph, (c.T*(-q*q)) @ ph
def filled(vG, L, M, nk, nb, x):
    out = np.zeros((5, len(x)))
    for k in (np.arange(nk) + 0.5)/nk - 0.5:
        e, p, d, dd = bloch(vG, L, M, k, nb, x)
        out += np.array([(abs(p)**2).sum(0), 2*(p.conj()*d).real.sum(0),
                         2*((p.conj()*dd).real + abs(d)**2).sum(0), 0.5*(abs(d)**2).sum(0),
                         (e[:, None]*abs(p)**2).sum(0)])/nk
    return out
def add3(f, g, h):
    return f[:, None, None] + g[None, :, None] + h[None, None, :]
def mul3(f, g, h):
    return f[:, None, None]*g[None, :, None]*h[None, None, :]
def separable(fs):
    rho = mul3(*[f[0] for f in fs])
    g2 = add3(*[(f[1]/f[0])**2 for f in fs]); tt = add3(*[2*f[3]/f[0] for f in fs])
    vb, kk = parts(rho, add3(*[f[2]/f[0] for f in fs]), g2, tt)
    return rho, vb, kk, g2, tt

# cubic crystal
a, V0, c0, N = 6.0, 0.35, 1.0, 24
G = 2*pi/a; vol = a**3
vG1 = four(-V0*np.cos(2*pi*np.arange(64)/64))
def cubic(n, nk):
    x = np.arange(n)*a/n
    f = filled(vG1, a, 8, nk, 1, x)
    e0, p0 = bloch(vG1, a, 8, 0.0, 1, x)[:2]; ez, pz = bloch(vG1, a, 8, 0.5, 2, x)[:2]
    dv = mul3(*[abs(pz[0])**2]*3); dc = mul3(abs(pz[1])**2, abs(p0[0])**2, abs(p0[0])**2)
    return x, f, separable([f]*3), dv/dv.sum(), dc/dc.sum(), ez[1] + 2*e0[0] - 3*ez[0]
x, f, (rho, VB, KK, g2, tt), dv, dc, gap_sep = cubic(N, 4)
W = VB + KK; v1 = -V0*np.cos(G*x); v0 = add3(v1, v1, v1)
assert np.abs(f[3] - (f[2]/4 + f[4] - v1*f[0])).max() < 1e-8
for x0 in (0.4, 1.7, 3.0):   # curvature of the exact exchange hole along one axis
    hh = 1e-3; pts = np.array([x0 - hh, x0, x0 + hh]); gam = np.zeros(3, complex)
    for k in (np.arange(4) + 0.5)/4 - 0.5:
        p = bloch(vG1, a, 8, k, 1, pts)[1][0]; gam += p[1].conj()*p/4
    hole = abs(gam)**2/gam[1].real; n_, n1, n2, ta, _ = filled(vG1, a, 8, 4, 1, pts)[:, 1]
    assert abs((hole[0] - 2*hole[1] + hole[2])/hh**2 - (n2 - 2*(2*ta - n1**2/(4*n_)))) < 1e-5
print(f"cubic: a={a} bohr, V0={V0} Ha, c0={c0}, 2 electrons per cell")
ratio = tt/(0.6*(6*pi**2*rho)**(2/3)); h = N//2
for name, i in (("centre", (0, 0, 0)), ("face", (h, 0, 0)), ("edge", (h, h, 0)), ("corner", (h, h, h))):
    print(f" {name}: rho_s={rho[i]:.3e} bohr^-3, t/t_unif={ratio[i]:.3f}, "
          f"v_BR={VB[i]:.4f}, K={KK[i]:.4f}, W={W[i]:.4f} Ha")
assert (ratio < thr).any() and np.all(W[ratio < thr] < 0)
assert W[0, 0, 0] < 0 < W[h, h, h] and W[0, 0, 0] < W[h, 0, 0] < W[h, h, h]
gbar = np.sqrt(g2).mean()
print(f"cell average |grad rho|/rho = {gbar:.4f} /bohr, TB09 c = {-0.012 + 1.023*np.sqrt(gbar):.4f}")
delta = dc - dv
slope = (W*delta).sum(); sB = (VB*delta).sum(); sK = (KK*delta).sum()
P = delta[delta > 0].sum()
cum = np.cumsum(delta.ravel()[np.argsort(W.ravel())])
assert slope > 0 and sB > 0 and sK > 0 and cum.max() < 1e-12
assert (rho*dv).sum() > (rho*dc).sum()
fine = cubic(48, 8); slope_f = ((fine[2][1] + fine[2][2])*(fine[4] - fine[3])).sum()
assert abs(slope_f/slope - 1) < 1e-2
print(f"gap R->X at c0 = {gap_sep:.5f} Ha = {gap_sep*EV:.3f} eV")
print(f"<rho_s> seen: valence {(rho*dv).sum():.4e}, conduction {(rho*dc).sum():.4e} bohr^-3")
print(f"<W>_v = {(W*dv).sum():.5f} Ha, <W>_c = {(W*dc).sum():.5f} Ha")
print(f"dEg/dc = {slope:.5f} Ha = {slope*EV:.3f} eV; finer grid and k mesh {slope_f:.5f} Ha")
print(f"  BR part {sB:.5f} Ha, kinetic part {sK:.5f} Ha")
print(f"  P={P:.4f}, W+={(W*delta)[delta > 0].sum()/P:.4f} Ha, W-={-(W*delta)[delta < 0].sum()/P:.4f} Ha")
print(f"  cumulative conduction minus valence weight: min {cum.min():.4f}")

# three-dimensional plane waves
allm = np.array(list(itertools.product(range(-5, 6), repeat=3))); cache = {}
def basis(k):
    if k not in cache:
        m = allm[((allm + np.array(k))**2).sum(1) <= 4.2**2]
        d = (m[:, None, :] - m[None, :, :]) % N
        cache[k] = (m, G*(m + np.array(k)), (d[..., 0]*N + d[..., 1])*N + d[..., 2])
    return cache[k]
def mat(v, k):
    return (np.fft.fftn(v).real/N**3).ravel()[basis(k)[2]]
def solve(v, k, nb=None):
    H = np.diag(0.5*(basis(k)[1]**2).sum(1)) + mat(v, k)
    return eigh(H) if nb is None else eigh(H, subset_by_index=[0, nb - 1])
R, X = (0.5, 0.5, 0.5), (0.5, 0.0, 0.0)
kscan = [R, X, (0., 0., 0.), (.5, .5, 0.), (.25, 0., 0.), (.5, .25, 0.), (.5, .5, .25), (.25, .25, .25)]
def edges(v):
    return np.array([solve(v, R, 1)[0][0], solve(v, X, 2)[0][1]])
def scan(v):
    s = [solve(v, k, 2) for k in kscan]; e = np.array([t[0] for t in s])
    assert e[:, 0].argmax() == 0 and e[:, 1].argmin() == 1
    cv, cc = s[0][1][:, 0], s[1][1][:, 1]
    return e[1, 1] - e[0, 0], cc @ mat(W, X) @ cc - cv @ mat(W, R) @ cv
e00 = edges(v0)
assert abs(e00[1] - e00[0] - gap_sep) < 1e-7
fd = (edges(v0 + 1e-3*W) - edges(v0 - 1e-3*W))/2e-3
assert abs(fd[0] - (W*dv).sum()) < 1e-5 and abs(fd[1] - (W*dc).sum()) < 1e-5
sec = []
for k, n in ((R, 0), (X, 1)):
    e, c = solve(v0, k); w = c.T @ mat(W, k) @ c[:, n]; o = np.arange(len(e)) != n
    sec.append((w[o]**2/(e[n] - e[o])).sum())
fd2 = (edges(v0 + 0.02*W) + edges(v0 - 0.02*W) - 2*e00)/(2*0.02**2)
assert np.abs(fd2 - np.array(sec)).max() < 2e-4
print(f"finite-difference slope {fd[1] - fd[0]:.5f} Ha")
print(f"second-order coefficients: v {sec[0]:.5f}, c {sec[1]:.5f}, gap {sec[1] - sec[0]:.5f} Ha")
gaps = []
for c in np.arange(1.0, 1.75, 0.1):
    g_, s_ = scan(v0 + (c - c0)*W); gaps.append(g_)
    assert s_ > 0
    print(f" frozen c={c:.1f}: Eg={g_:.5f} Ha ({g_*EV:.3f} eV), slope {s_:.5f}, linear {gap_sep + slope*(c - c0):.5f} Ha")
assert np.all(np.diff(gaps) > 0)
fd7 = np.diff((edges(v0 + 0.701*W) - edges(v0 + 0.699*W))/2e-3)[0]
assert abs(fd7 - s_) < 1e-5

# self-consistent Hartree + TB09 with fixed external potential
fq = np.fft.fftfreq(N, 1/N)*G
GV = np.meshgrid(fq, fq, fq, indexing='ij'); G2 = GV[0]**2 + GV[1]**2 + GV[2]**2
G2s = G2.copy(); G2s[0, 0, 0] = np.inf
kirr = [((.125, .125, .125), 1/8), ((.125, .125, .375), 3/8), ((.125, .375, .375), 3/8), ((.375, .375, .375), 1/8)]
def sym(u):
    for ax in range(3):
        u = 0.5*(u + np.roll(np.flip(u, ax), 1, ax))
    return sum(u.transpose(p) for p in itertools.permutations(range(3)))/6
def togrid(m, coef):
    A = np.zeros((N, N, N), complex); A[m[:, 0] % N, m[:, 1] % N, m[:, 2] % N] = coef
    return np.fft.ifftn(A)*N**3/np.sqrt(vol)
def fields(v):
    r = np.zeros((N, N, N)); t2 = np.zeros((N, N, N))
    for k, wk in kirr:
        m, q, _ = basis(k); c = solve(v, k, 1)[1][:, 0]
        r += wk*abs(togrid(m, c))**2
        for j in range(3):
            t2 += wk*abs(togrid(m, q[:, j]*c))**2
    r = sym(r); t2 = sym(t2); rG = np.fft.fftn(r)
    gr = sum(np.fft.ifftn(1j*g*rG).real**2 for g in GV)
    vb, kk = parts(r, np.fft.ifftn(-G2*rG).real/r, gr/r**2, t2/r)
    return r, vb, kk, np.fft.ifftn(8*pi*rG/G2s).real
r3, vb3, kk3, vh3 = fields(v0)
assert np.abs(r3/rho - 1).max() < 1e-3 and np.abs(vb3 + kk3 - W).max() < 2e-3
vext = v0 - vh3 - c0*vb3 - (3*c0 - 2)/3*kk3
def scf(c, tol):
    v = (v0 + (c - c0)*(vb3 + kk3)).ravel(); Vs, Rs, beta = [], [], 0.6
    for it in range(40):
        r, vb, kk, vh = fields(v.reshape(N, N, N))
        res = (vext + vh + c*vb + (3*c - 2)/3*kk).ravel() - v
        if np.sqrt((res**2).mean()) < tol:
            return v.reshape(N, N, N), vh
        Vs = (Vs + [v])[-8:]; Rs = (Rs + [res])[-8:]
        new = v + beta*res
        if len(Vs) > 1:
            dV = np.diff(np.array(Vs), axis=0); dR = np.diff(np.array(Rs), axis=0)
            new -= (dV + beta*dR).T @ np.linalg.lstsq(dR.T, res, rcond=1e-10)[0]
        v = new
    raise AssertionError("self-consistency not reached")
vm, hm = scf(0.98, 1e-7); vp, hp = scf(1.02, 1e-7); vl, _ = scf(1.3, 1e-6)
gm, gp, gl = scan(vm)[0], scan(vp)[0], scan(vl)[0]
s_scf = (gp - gm)/0.04; s_tot = (delta*(vp - vm)).sum()/0.04; s_har = (delta*(hp - hm)).sum()/0.04
s_w = (delta*(vb3 + kk3)).sum()
assert gm < gap_sep < gp < gl and abs(s_tot/s_scf - 1) < 5e-3 and s_har < 0
print(f"SCF gaps: c=0.98 {gm:.5f}, c=1.02 {gp:.5f}, c=1.3 {gl:.5f} Ha ({gl*EV:.3f} eV)")
print(f"SCF dEg/dc = {s_scf:.5f} Ha = {s_scf*EV:.3f} eV; from dv_s/dc {s_tot:.5f} Ha")
print(f"  W {s_w:.5f}, Hartree {s_har:.5f}, exchange relaxation {s_tot - s_w - s_har:.5f} Ha")

# counterexample: wire crystal
L, at, Vt, U, M, sm = 65.0, 4.0, 6.4, 2.0, 160, 0.4
xf = np.arange(2048)*L/2048; df = np.minimum(xf, L - xf)
step = lambda hw: 0.5*(1 + np.tanh((hw - df)/sm))
vx = lambda Dp: four(U*(step(7.5) - step(5.0)) - Dp*step(5.0))
I = np.eye(2*M + 1); So = (I[:, M + 1:] - I[:, M - 1::-1])/np.sqrt(2)
Se = np.hstack([I[:, [M]], (I[:, M + 1:] + I[:, M - 1::-1])/np.sqrt(2)])
def place(Dp):
    H = h1d(vx(Dp), L, M, 0.0)[0]
    return np.linalg.eigvalsh(So.T @ H @ So)[0] - np.linalg.eigvalsh(Se.T @ H @ Se)[1] - 0.003
Dp = round(brentq(place, 0.08, 0.25, xtol=1e-6), 4)
vGx = vx(Dp); vGy = four(-Vt*np.cos(2*pi*np.arange(64)/64))
xg = np.arange(384)*L/384; yg = np.arange(32)*at/32
fy = filled(vGy, at, 12, 4, 1, yg)
rw, VBw, KKw = separable([filled(vGx, L, M, 4, 2, xg), fy, fy])[:3]; Ww = VBw + KKw
sx = {k: bloch(vGx, L, M, k, 8, xg)[:2] for k in (0.0, 0.25, 0.5)}
sy = {k: bloch(vGy, at, 12, k, 3, yg)[:2] for k in (0.0, 0.5)}
def product(kx, ky):
    (ex, px), (ey, py) = sx[kx], sy[ky]
    Px = (px.conj()[:, None]*px[None]).reshape(64, -1)*L/384
    Py = (py.conj()[:, None]*py[None]).reshape(9, -1)*at/32
    T = (Px @ Ww.reshape(384, -1)).reshape(64, 32, 32)
    T = np.einsum('pyz,qy,rz->pqr', T, Py, Py, optimize=True)
    return np.diag(add3(ex, ey, ey).ravel()), T.reshape(8, 8, 3, 3, 3, 3).transpose(0, 2, 4, 1, 3, 5).reshape(72, 72)
pm = {(kx, ky): product(kx, ky) for kx in sx for ky in sy}
lev = lambda key, lam, n: np.linalg.eigvalsh(pm[key][0] + lam*pm[key][1])[n]
wgap = lambda lam: min(lev(k, lam, 2) for k in pm) - max(lev(k, lam, 1) for k in pm)
kv = max(pm, key=lambda k: lev(k, 0, 1)); kc = min(pm, key=lambda k: lev(k, 0, 2))
def dens(key, n):
    d = mul3(abs(sx[key[0]][1][n])**2, abs(sy[key[1]][1][0])**2, abs(sy[key[1]][1][0])**2)
    return d/d.sum()
wv, wc = dens(kv, 1), dens(kc, 2); dw = wc - wv
inB = np.minimum(xg, L - xg) < 7.5
sw = (Ww*dw).sum()
fdw = (lev(kc, 5e-4, 2) - lev(kv, 5e-4, 1) - lev(kc, -5e-4, 2) + lev(kv, -5e-4, 1))/1e-3
g0w, g1w = wgap(0.0), wgap(0.01)
assert g0w > 0 and wc[inB].sum() > 0.9 and wv[inB].sum() < 0.1
assert (rw*wc).sum() > (rw*wv).sum()
assert sw < 0 and abs(fdw/sw - 1) < 1e-2 and g1w < g0w
print(f"wires: transverse period {at} bohr, V0={Vt} Ha; period {L} bohr, barrier {U} Ha")
print(f"  B |x|<5, barrier 5<|x|<7.5 bohr, smoothing {sm} bohr, depth of B {Dp:.4f} Ha")
print(f"  edges (kx,ky=kz in 2pi/period): valence {kv}, conduction {kc}")
print(f"  weight in B and its barriers: valence {wv[inB].sum():.4f}, conduction {wc[inB].sum():.4f}")
print(f"  <rho_s> seen: valence {(rw*wv).sum():.4e}, conduction {(rw*wc).sum():.4e} bohr^-3")
print(f"  <W>_v = {(Ww*wv).sum():.5f} Ha, <W>_c = {(Ww*wc).sum():.5f} Ha")
print(f"  BR part {(VBw*dw).sum():.5f} Ha, kinetic part {(KKw*dw).sum():.5f} Ha")
print(f"  dEg/dc = {sw:.5f} Ha = {sw*EV:.3f} eV; finite difference {fdw:.5f} Ha")
print(f"  Eg(c0) = {g0w:.6f} Ha, Eg(c0+0.01) = {g1w:.6f} Ha")
print("no test failed")
```

It prints:

```
C = 0.61640; W<0 guaranteed for t/t_unif < 0.6193
uniform gas kF=1/bohr: Slater -0.47746, v_BR -0.47727, LDA -0.31831 Ha
uniform gas kF=1/bohr: W = 0.00019 Ha
H atom: W(0.01)=-0.3835, W(6)=0.4497 Ha, zero at r=1.3766 bohr
cubic: a=6.0 bohr, V0=0.35 Ha, c0=1.0, 2 electrons per cell
 centre: rho_s=6.151e-02 bohr^-3, t/t_unif=0.002, v_BR=-0.7045, K=0.0341, W=-0.6704 Ha
 face: rho_s=2.970e-03 bohr^-3, t/t_unif=4.440, v_BR=-0.2911, K=0.5637, W=0.2726 Ha
 edge: rho_s=1.434e-04 bohr^-3, t/t_unif=66.845, v_BR=-0.2622, K=0.7965, W=0.5343 Ha
 corner: rho_s=6.927e-06 bohr^-3, t/t_unif=755.618, v_BR=-0.2350, K=0.9752, W=0.7402 Ha
cell average |grad rho|/rho = 1.8964 /bohr, TB09 c = 1.3968
gap R->X at c0 = 0.27094 Ha = 7.373 eV
<rho_s> seen: valence 2.3637e-02, conduction 7.0933e-03 bohr^-3
<W>_v = -0.09731 Ha, <W>_c = 0.21221 Ha
dEg/dc = 0.30952 Ha = 8.422 eV; finer grid and k mesh 0.30983 Ha
  BR part 0.11569 Ha, kinetic part 0.19383 Ha
  P=0.6320, W+=0.3089 Ha, W-=-0.1808 Ha
  cumulative conduction minus valence weight: min -0.5310
finite-difference slope 0.30952 Ha
second-order coefficients: v -0.03744, c -0.04744, gap -0.01000 Ha
 frozen c=1.0: Eg=0.27094 Ha (7.373 eV), slope 0.30952, linear 0.27094 Ha
 frozen c=1.1: Eg=0.30179 Ha (8.212 eV), slope 0.30746, linear 0.30189 Ha
 frozen c=1.2: Eg=0.33243 Ha (9.046 eV), slope 0.30527, linear 0.33285 Ha
 frozen c=1.3: Eg=0.36284 Ha (9.873 eV), slope 0.30295, linear 0.36380 Ha
 frozen c=1.4: Eg=0.39302 Ha (10.695 eV), slope 0.30050, linear 0.39475 Ha
 frozen c=1.5: Eg=0.42294 Ha (11.509 eV), slope 0.29793, linear 0.42570 Ha
 frozen c=1.6: Eg=0.45260 Ha (12.316 eV), slope 0.29524, linear 0.45665 Ha
 frozen c=1.7: Eg=0.48198 Ha (13.115 eV), slope 0.29243, linear 0.48761 Ha
SCF gaps: c=0.98 0.26557, c=1.02 0.27638, c=1.3 0.35932 Ha (9.778 eV)
SCF dEg/dc = 0.27024 Ha = 7.353 eV; from dv_s/dc 0.27024 Ha
  W 0.30952, Hartree -0.09997, exchange relaxation 0.06069 Ha
wires: transverse period 4.0 bohr, V0=6.4 Ha; period 65.0 bohr, barrier 2.0 Ha
  B |x|<5, barrier 5<|x|<7.5 bohr, smoothing 0.4 bohr, depth of B 0.1715 Ha
  edges (kx,ky=kz in 2pi/period): valence (0.0, 0.5), conduction (0.0, 0.0)
  weight in B and its barriers: valence 0.0000, conduction 0.9999
  <rho_s> seen: valence 1.7388e-02, conduction 5.4845e-02 bohr^-3
  <W>_v = 0.53617 Ha, <W>_c = 0.38357 Ha
  BR part -0.20050 Ha, kinetic part 0.04790 Ha
  dEg/dc = -0.15260 Ha = -4.152 eV; finite difference -0.15260 Ha
  Eg(c0) = 0.002807 Ha, Eg(c0+0.01) = 0.001306 Ha
no test failed
```
